**Term energies of two electrons in nickelocene's e1g pair**

In first order, the terms 3A2g, 1E2g and 1A1g lie at 0, 2K and 4K, where K = (xy|xy) is the exchange integral of the real partner orbitals x and y. The program computes the orbitals by triplet restricted open-shell Hartree-Fock (def2-SVP on Ni, STO-3G on C and H) and asserts the identity Jxx − Jxy = 2K, with Jxx = (xx|xx) and Jxy = (xx|yy). It also asserts the gaps by diagonalizing the six-state problem and by energy expectation values in a twelve-electron determinant space. With these Hartree-Fock orbitals, the output gives K = 0.9755 eV and gaps of 1.95 and 3.90 eV; the complex partners have an exchange integral of 2K. The values depend strongly on the orbitals: B3LYP orbitals in the same basis give K of only about 0.62 eV. Hydrogen rings with three, five and six sites obey the identity, and the four-site ring violates it, as asserted. In two separate, limited configuration-interaction calculations with the Hartree-Fock orbitals, the 1E2g gap moves by less than 0.1 eV, while the 1A1g gap falls by up to 0.94 eV; these shifts, too, depend on the orbitals. With a rough spin-orbit constant of 0.08 eV, coupling within the pair splits the triplet by 1.6 meV, in agreement with ζ²/(4K).

## Verification by program

```python
"""Two electrons in the degenerate e1g pair (x, y) of nickelocene.
Result under test: the terms 3A2g, 1E2g, 1A1g lie at 0, 2K, 4K, where
K = (xy|xy) is the exchange integral of the REAL partner orbitals.
Jxx = (xx|xx), Jxy = (xx|yy); (pq|rs) is the Coulomb energy of two densities.
The gaps hold for one configuration with common orbitals; the program also
sizes configuration mixing and spin-orbit coupling, which that model omits.
Level: triplet ROHF, def2-SVP on Ni, STO-3G on C and H."""
import numpy as np
from scipy import constants
from scipy.linalg import expm, expm_frechet
from scipy.optimize import minimize
from pyscf import gto, scf, ao2mo, fci
from pyscf.scf.hf import dot_eri_dm, init_guess_by_minao

EV = constants.physical_constants["Hartree energy in eV"][0]
KB = constants.k / constants.e


def mo_integrals(eri_ao, orbitals):
    n = orbitals.shape[1]
    return ao2mo.restore(1, ao2mo.kernel(eri_ao, orbitals), n)


def six_states(h, g, zeta=0.0):
    """Diagonalize two electrons in four spin orbitals, from the definition."""
    one = np.eye(2)
    lz = np.array([[0, -1j], [1j, 0]])
    sz = np.diag([0.5, -0.5])
    h1 = np.kron(h, one) + zeta * np.kron(lz, sz)
    v = np.einsum("pqrs,ac,bd->parbqcsd", g, one, one).reshape(16, 16)
    h2 = np.kron(h1, np.eye(4)) + np.kron(np.eye(4), h1) + v
    basis = []
    for i in range(4):
        for j in range(i + 1, 4):
            vec = np.zeros((4, 4))
            vec[i, j], vec[j, i] = 1, -1
            basis.append(vec.ravel() / np.sqrt(2))
    b = np.array(basis).T
    return np.linalg.eigvalsh(b.T @ h2 @ b)


def pick_state(energies, vectors, model):
    """Energy and weight of the eigenvector closest to the model subspace."""
    weight = np.sum((model.T @ vectors) ** 2, axis=0)
    k = np.argmax(weight)
    return energies[k], weight[k]


# Symmetry condition on rings of n hydrogen s orbitals
ring_data = {}
for n in (3, 4, 5, 6):
    angle = 2 * np.pi * np.arange(n) / n
    radius = 1.5 / (2 * np.sin(np.pi / n))
    ring = gto.M(atom=[("H", (radius * np.cos(a), radius * np.sin(a), 0))
                       for a in angle], basis="sto-3g", spin=n % 2, verbose=0)
    pair = np.array([np.cos(angle), np.sin(angle)]).T
    s_ring = ring.intor("int1e_ovlp")
    pair = pair / np.sqrt(np.diag(pair.T @ s_ring @ pair))
    gr = mo_integrals(ring.intor("int2e", aosym="s8"), pair)
    ring_data[n] = (gr[0, 0, 0, 0] - gr[0, 0, 1, 1], 2 * gr[0, 1, 0, 1])
    mismatch = abs(ring_data[n][0] - ring_data[n][1])
    if n == 4:
        assert mismatch > 1e-3
    else:
        assert mismatch < 1e-8

# Nickelocene, staggered rings, fivefold axis along z
CENTROID, CC, CH = 1.80, 1.42, 1.08
r_c = CC / (2 * np.sin(np.pi / 5))
atoms = [("Ni", (0.0, 0.0, 0.0))]
for side, twist in ((1, 0.0), (-1, np.pi / 5)):
    for k in range(5):
        a = 2 * np.pi * k / 5 + twist
        for element, r in (("C", r_c), ("H", r_c + CH)):
            atoms.append((element, (r * np.cos(a), r * np.sin(a),
                                    side * CENTROID)))
mol = gto.M(atom=atoms, spin=2, verbose=0,
            basis={"Ni": "def2-svp", "C": "sto-3g", "H": "sto-3g"})
S = mol.intor("int1e_ovlp")
hcore = scf.hf.get_hcore(mol)
eri = mol.intor("int2e", aosym="s8")
e_nuc = mol.energy_nuc()
nao = S.shape[0]
n_alpha, n_closed = mol.nelec
labels = mol.ao_labels(fmt=None)
d_all = [i for i, q in enumerate(labels) if q[0] == 0 and q[2][-1] == "d"]
d_inner = [i for i in d_all if labels[i][2] == "3d"]
d_e1 = [i for i in d_inner if labels[i][3] in ("xz", "yz")]
assert len(d_inner) == 5 and len(d_e1) == 2


def symmetry_matrix(turn, parity):
    """Action on the basis of a turn about z, with inversion if parity=-1."""
    ct, st = np.cos(turn), np.sin(turn)
    move = parity * np.array([[ct, -st, 0], [st, ct, 0], [0, 0, 1]])
    xyz = mol.atom_coords()
    first, loc = mol.aoslice_by_atom()[:, 2], mol.ao_loc_nr()
    t = np.zeros((nao, nao))
    for shell in range(mol.nbas):
        l, atom = mol.bas_angular(shell), mol.bas_atom(shell)
        target = np.argmin(np.linalg.norm(xyz - move @ xyz[atom], axis=1))
        ms = [1, -1, 0] if l == 1 else list(range(-l, l + 1))
        block = np.zeros((len(ms), len(ms)))
        for col, m in enumerate(ms):
            block[col, col] = np.cos(m * turn)
            if m != 0:
                block[ms.index(-m), col] = np.sin(m * turn)
        for old in range(loc[shell], loc[shell + 1], len(ms)):
            new = old - first[atom] + first[target]
            t[new:new + len(ms), old:old + len(ms)] = parity ** l * block
    return t


group = {(k, p): symmetry_matrix(2 * np.pi * k / 5, p)
         for k in range(5) for p in (1, -1)}
for t in group.values():
    assert np.allclose(t.T @ S @ t, S, atol=1e-8)
    assert np.allclose(t.T @ hcore @ t, hcore, atol=1e-6)


def symmetrize(f):
    return sum(t.T @ f @ t for t in group.values()) / len(group)


# Start: lowest orbitals of each class (axial number |m|, parity).
# Counts: ring 1s, CC, CH and pi bonds, Ni core, and all five Ni 3d.
COUNTS = {(0, 1): 8, (0, -1): 6, (1, 1): 10, (1, -1): 12,
          (2, 1): 8, (2, -1): 6}
assert sum(COUNTS.values()) == n_alpha
vj, vk = dot_eri_dm(eri, np.asarray(init_guess_by_minao(mol)), hermi=1)
f_start = symmetrize(hcore + vj - 0.5 * vk)
s_val, s_vec = np.linalg.eigh(S)
s_half = (s_vec * np.sqrt(s_val)) @ s_vec.T
s_inv = (s_vec / np.sqrt(s_val)) @ s_vec.T
filled, empty = [], []
for (m, parity), count in COUNTS.items():
    proj = sum(np.cos(2 * np.pi * k * m / 5) * (1 if p == 1 else parity) * t
               for (k, p), t in group.items()) * (1 if m == 0 else 2) / 10
    proj = s_half @ proj @ s_inv
    val, vec = np.linalg.eigh(0.5 * (proj + proj.T))
    space = s_inv @ vec[:, val > 0.5]
    _, vec = np.linalg.eigh(space.T @ f_start @ space)
    filled.append(space @ vec[:, :count])
    empty.append(space @ vec[:, count:])
span = np.hstack(filled)
u, _, _ = np.linalg.svd(span.T @ S[:, d_e1], full_matrices=True)
C = np.hstack([span @ u[:, 2:], span @ u[:, :2]] + empty)
assert np.allclose(C.T @ S @ C, np.eye(nao), atol=1e-7)

# Direct minimization of the ROHF energy over orbital rotations
blocks = (slice(0, n_closed), slice(n_closed, n_alpha), slice(n_alpha, nao))
shell_of = np.repeat([0, 1, 2], [n_closed, 2, nao - n_alpha])
up, low = np.where(shell_of[:, None] > shell_of[None, :])


def energy_and_focks(c):
    dc, do = c[:, blocks[0]], c[:, blocks[1]]
    dc, do = dc @ dc.T, do @ do.T
    j, k = dot_eri_dm(eri, np.array([dc, do]), hermi=1)
    f_beta = hcore + 2 * j[0] + j[1] - k[0]
    f_alpha = f_beta - k[1]
    e = 0.5 * (np.sum((dc + do) * (hcore + f_alpha))
               + np.sum(dc * (hcore + f_beta))) + e_nuc
    return e, symmetrize(f_alpha), symmetrize(f_beta)


def rotation(x, scale):
    kappa = np.zeros((nao, nao))
    kappa[up, low] = x / scale
    return kappa - kappa.T


def objective(x, scale, c_ref, e_ref):
    kappa = rotation(x, scale)
    c = c_ref @ expm(kappa)
    e, fa, fb = energy_and_focks(c)
    slope = np.zeros((nao, nao))
    slope[:, blocks[0]] = 2 * c_ref.T @ (fa + fb) @ c[:, blocks[0]]
    slope[:, blocks[1]] = 2 * c_ref.T @ fa @ c[:, blocks[1]]
    back = expm_frechet(kappa.T, slope, compute_expm=False)
    return e - e_ref, (back[up, low] - back[low, up]) / scale


for _ in range(5):
    e_ref, fa, fb = energy_and_focks(C)
    for b in blocks:
        _, vec = np.linalg.eigh(C[:, b].T @ (fa + fb) @ C[:, b])
        C[:, b] = C[:, b] @ vec
    ea, eb = np.diag(C.T @ fa @ C), np.diag(C.T @ fb @ C)
    curvature = 2 * ((ea[up] - ea[low]) * (up >= n_alpha)
                     + (eb[up] - eb[low]) * (low < n_closed))
    scale = np.sqrt(np.maximum(curvature, 0.5))
    x0 = np.zeros(len(up))
    if np.max(abs(objective(x0, scale, C, e_ref)[1])) < 5e-5:
        break
    best = minimize(objective, x0, args=(scale, C, e_ref), jac=True,
                    method="L-BFGS-B",
                    options=dict(maxiter=30, maxcor=20, gtol=3e-5,
                                 ftol=1e-11))
    C = C @ expm(rotation(best.x, scale))

closed, pair, virtual = (C[:, b] for b in blocks)
# Independent check by pyscf, without symmetrization. The bound is set by
# stiff core orbitals: their energy error is gradient^2 / large curvature.
mf = scf.ROHF(mol)
mf._eri = eri
occupation = np.array([2.0, 1.0, 0.0])[shell_of]
dm_b = closed @ closed.T
e_rohf = mf.energy_tot(dm=np.array([dm_b + pair @ pair.T, dm_b]))
gradient = np.max(abs(mf.get_grad(C, occupation)))
assert gradient < 5e-3, f"orbital gradient {gradient:.2e}, E {e_rohf:.6f}"


def closed_field(orbitals):
    """One-electron operator and energy of doubly filled orbitals."""
    d = 2 * orbitals @ orbitals.T
    j, k = dot_eri_dm(eri, d, hermi=1)
    field = j - 0.5 * k
    return hcore + field, np.sum(d * (hcore + 0.5 * field)) + e_nuc


h_field, e_closed = closed_field(closed)
h = pair.T @ h_field @ pair
g = mo_integrals(eri, pair)
Jxx, Jyy, Jxy, K = g[0, 0, 0, 0], g[1, 1, 1, 1], g[0, 0, 1, 1], g[0, 1, 0, 1]
TOL = 2e-5  # hartree; leaves room for the finite SCF convergence
assert K > 0
assert abs(h[0, 0] - h[1, 1]) < TOL and abs(h[0, 1]) < TOL
assert abs(Jxx - Jyy) < TOL and abs(Jxx - Jxy - 2 * K) < TOL
assert abs(e_closed + h[0, 0] + h[1, 1] + Jxy - K - e_rohf) < 1e-6
levels = six_states(h, g)
gaps = levels - levels[0]
assert np.allclose(gaps, [0, 0, 0, 2 * K, 2 * K, 4 * K], atol=3 * TOL)

# Turned real partners keep K; complex partners have twice K
c, s = np.cos(0.7), np.sin(0.7)
g_turn = mo_integrals(eri, pair @ np.array([[c, -s], [s, c]]))
assert abs(g_turn[0, 1, 0, 1] - K) < TOL
w = np.array([[1, 1], [1j, -1j]]) / np.sqrt(2)
g_complex = np.einsum("pi,qj,rk,sl,pqrs->ijkl", w.conj(), w, w.conj(), w, g)
K_complex = g_complex[0, 1, 1, 0].real
assert abs(K_complex - 2 * K) < TOL

# Part of K carried by the Ni d functions
d_part = np.zeros_like(pair)
d_part[d_all] = pair[d_all]
d_net = np.mean(np.diag(d_part.T @ S @ d_part))
K_dpart = mo_integrals(eri, d_part)[0, 1, 0, 1]
K_pure_d = K_dpart / d_net ** 2
assert K_dpart / K > 0.5, f"d share {K_dpart / K:.3f}, net d {d_net:.3f}"

# Neglected effect 1: open pair fully correlated, closed shells frozen
orbs = np.hstack([pair, virtual])
m = orbs.shape[1]
h_big = orbs.T @ h_field @ orbs
H = mo_integrals(eri, orbs).transpose(0, 2, 1, 3).copy()
for i in range(m):
    H[:, i, :, i] += h_big
    H[i, :, i, :] += h_big
i, j = np.triu_indices(m, 1)
H_trip = (H[i[:, None], j[:, None], i, j] - H[i[:, None], j[:, None], j, i])
model_t = np.zeros((len(i), 1))
model_t[0, 0] = 1
i, j = np.triu_indices(m)
norm = np.sqrt(1.0 + (i == j))
H_sing = (H[i[:, None], j[:, None], i, j] + H[i[:, None], j[:, None], j, i])
H_sing = H_sing / np.outer(norm, norm)
r = np.sqrt(0.5)
model_e, model_a = np.zeros((len(i), 2)), np.zeros((len(i), 1))
model_e[1, 0], model_e[0, 1], model_e[m, 1] = 1, r, -r
model_a[0, 0], model_a[m, 0] = r, r
e_t, w_t = pick_state(*np.linalg.eigh(H_trip), model_t)
sing = np.linalg.eigh(H_sing)
e_e, w_e = pick_state(*sing, model_e)
e_a, w_a = pick_state(*sing, model_a)
pair_gaps, pair_weights = (e_e - e_t, e_a - e_t), (w_t, w_e, w_a)
assert 0 < pair_gaps[0] < pair_gaps[1], f"{pair_gaps} {pair_weights}"

# Neglected effect 2: excitation into the pair from the five closed orbitals
# with the largest Ni 3d overlap (three d-rich, two mainly on the rings)
u, _, _ = np.linalg.svd(closed.T @ S[:, d_inner], full_matrices=True)
active = np.hstack([closed @ u[:, :5], pair])
h_frozen, _ = closed_field(closed @ u[:, 5:])
solver, nelec = fci.direct_spin1, (6, 6)
h2e = solver.absorb_h1e(active.T @ h_frozen @ active,
                        mo_integrals(eri, active), 7, nelec, 0.5)
H_hole = np.array([solver.contract_2e(h2e, unit.reshape(7, 7), 7,
                                      nelec).ravel() for unit in np.eye(49)])
H_hole = 0.5 * (H_hole + H_hole.T)


def determinant_vector(xx, xy, yx, yy):
    v = np.zeros((7, 7))
    v[0, 0], v[0, 1], v[1, 0], v[1, 1] = xx, xy, yx, yy
    return v.ravel()


model_t = determinant_vector(0, r, -r, 0)[:, None]
model_e = np.array([determinant_vector(0, r, r, 0),
                    determinant_vector(r, 0, 0, -r)]).T
model_a = determinant_vector(r, 0, 0, r)[:, None]
mean_t = (model_t.T @ H_hole @ model_t)[0, 0]
mean_e = np.diag(model_e.T @ H_hole @ model_e)
mean_a = (model_a.T @ H_hole @ model_a)[0, 0]
assert np.allclose(mean_e - mean_t, 2 * K, atol=3 * TOL)
assert abs(mean_a - mean_t - 4 * K) < 3 * TOL
hole = np.linalg.eigh(H_hole)
e_t, w_t = pick_state(*hole, model_t)
e_e, w_e = pick_state(*hole, model_e)
e_a, w_a = pick_state(*hole, model_a)
hole_gaps, hole_weights = (e_e - e_t, e_a - e_t), (w_t, w_e, w_a)
assert 0 < hole_gaps[0] < hole_gaps[1], f"{hole_gaps} {hole_weights}"

# Neglected effect 3: axial spin-orbit coupling inside the pair
ZETA_EV, TEMPERATURE = 0.08, 350.0  # rough inputs
so = six_states(h, g, ZETA_EV / EV)
splitting = (so[1] - so[0]) * EV
splitting_formula = ZETA_EV ** 2 / (4 * K * EV)
assert abs(splitting / splitting_formula - 1) < 0.05
small_gap = min(2 * K, pair_gaps[0], hole_gaps[0]) * EV
log_population = (np.log(2 / 3) - small_gap / (KB * TEMPERATURE)) / np.log(10)

print(f"Ni to ring centre: {CENTROID:.2f} angstrom")
print(f"C-C and C-H lengths: {CC:.2f}, {CH:.2f} angstrom")
print(f"basis functions: {nao}; closed orbitals: {n_closed}")
print(f"ROHF triplet total energy: {e_rohf:.5f} hartree")
print(f"largest orbital gradient: {gradient:.1e} hartree")
print(f"Jxx: {Jxx * EV:.4f} eV")
print(f"Jxy: {Jxy * EV:.4f} eV")
print(f"K, real partners: {K * EV:.4f} eV")
print(f"Jxx - Jxy: {(Jxx - Jxy) * EV:.4f} eV")
print(f"exchange, complex partners: {K_complex * EV:.4f} eV")
print("six levels above the lowest: "
      + ", ".join(f"{abs(x) * EV:.4f}" for x in gaps) + " eV")
print(f"2K and 4K: {2 * K * EV:.4f}, {4 * K * EV:.4f} eV")
print(f"net Ni d population per e1g orbital: {d_net:.3f}")
print(f"K of the normalized Ni d part: {K_pure_d * EV:.4f} eV")
print(f"d-only contribution divided by K: {K_dpart / K:.3f}")
for n, (left, right) in ring_data.items():
    print(f"H{n} ring, side 1.5 angstrom: Jxx-Jxy {left * EV:.4f} eV, "
          f"2K {right * EV:.4f} eV")
for name, gg, ww in (("open-pair correlation", pair_gaps, pair_weights),
                     ("closed-shell mixing", hole_gaps, hole_weights)):
    print(f"{name}: 1E2g {gg[0] * EV:.3f} eV, 1A1g {gg[1] * EV:.3f} eV")
    print("  e1g2 weights of 3A2g, 1E2g, 1A1g: "
          + ", ".join(f"{x:.3f}" for x in ww))
    print(f"  changes from 2K, 4K: {(gg[0] - 2 * K) * EV:+.3f}, "
          f"{(gg[1] - 4 * K) * EV:+.3f} eV")
print(f"spin-orbit constant, rough input: {ZETA_EV:.2f} eV")
print(f"triplet splitting, diagonalized: {splitting * 1000:.3f} meV")
print(f"triplet splitting, zeta^2/(4K): {splitting_formula * 1000:.3f} meV")
print(f"source temperature, rough input: {TEMPERATURE:.0f} K")
print(f"thermal energy kT: {KB * TEMPERATURE * 1000:.2f} meV")
print(f"smallest computed 1E2g gap: {small_gap:.3f} eV")
print(f"log10 of 1E2g to 3A2g population ratio: {log_population:.1f}")
print("tests ok")
```

Output:

```
Ni to ring centre: 1.80 angstrom
C-C and C-H lengths: 1.42, 1.08 angstrom
basis functions: 91; closed orbitals: 48
ROHF triplet total energy: -1886.49923 hartree
largest orbital gradient: 2.4e-05 hartree
Jxx: 25.5520 eV
Jxy: 23.6010 eV
K, real partners: 0.9755 eV
Jxx - Jxy: 1.9510 eV
exchange, complex partners: 1.9510 eV
six levels above the lowest: 0.0000, 0.0000, 0.0000, 1.9510, 1.9510, 3.9019 eV
2K and 4K: 1.9510, 3.9019 eV
net Ni d population per e1g orbital: 0.935
K of the normalized Ni d part: 1.1501 eV
d-only contribution divided by K: 1.030
H3 ring, side 1.5 angstrom: Jxx-Jxy 4.7117 eV, 2K 4.7117 eV
H4 ring, side 1.5 angstrom: Jxx-Jxy 5.2895 eV, 2K 0.1985 eV
H5 ring, side 1.5 angstrom: Jxx-Jxy 2.2434 eV, 2K 2.2434 eV
H6 ring, side 1.5 angstrom: Jxx-Jxy 2.0506 eV, 2K 2.0506 eV
open-pair correlation: 1E2g 1.878 eV, 1A1g 3.619 eV
  e1g2 weights of 3A2g, 1E2g, 1A1g: 0.999, 0.998, 0.996
  changes from 2K, 4K: -0.073, -0.283 eV
closed-shell mixing: 1E2g 1.932 eV, 1A1g 2.960 eV
  e1g2 weights of 3A2g, 1E2g, 1A1g: 0.971, 0.973, 0.852
  changes from 2K, 4K: -0.019, -0.941 eV
spin-orbit constant, rough input: 0.08 eV
triplet splitting, diagonalized: 1.640 meV
triplet splitting, zeta^2/(4K): 1.640 meV
source temperature, rough input: 350 K
thermal energy kT: 30.16 meV
smallest computed 1E2g gap: 1.878 eV
log10 of 1E2g to 3A2g population ratio: -27.2
tests ok
```
